**Q.** An anisotropy energy is a tiny difference between two energies of one magnet. I doubt that multiple-scattering theory can give it from a single direction of the magnetisation. Which energy are we differentiating?

**A.** Take non-overlapping spheres of radius $a$ at positions $\mathbf R_i$ in free space, in Hartree atomic units. The Hamiltonian is $H=H_0+\sum_iW_i$ with $H_0=-\tfrac12\nabla^2$ and

$$W_i=V(r)-B(r)\,\mathbf n_i\cdot\boldsymbol\sigma+\xi(r)\,\mathbf L\cdot\mathbf S ,$$

where $r$ and $\mathbf L$ refer to the centre of sphere $i$, $\mathbf S=\boldsymbol\sigma/2$, and the unit vector $\mathbf n_i$ is the direction of the exchange field. Each $W_i$ acts only on partial waves $l\le l_{\max}$ about its own centre, which keeps the determinants below finite and $\mathbf L\cdot\mathbf S$ bounded. The functions $V$, $B$ and $\xi$ are held fixed while the $\mathbf n_i$ turn. This is the magnetic force theorem, taken here as an assumption: the change of total energy is identified with the change of the one-electron grand potential $\Omega$ in frozen potentials. Relaxation of the potentials and the magnetic dipole energy are left out.

With $G_0=(z-H_0)^{-1}$ one has $z-H=(z-H_0)(1-G_0W)$, so $D(z)\equiv\det(1-G_0W)=\det(z-H)/\det(z-H_0)$. The identity $d\ln\det M=\mathrm{Tr}\,M^{-1}dM$ gives $d\ln D/dz=\mathrm{Tr}(G-G_0)$, with $G=(z-H)^{-1}$. The induced density of states is $\Delta n(E)=-\frac1\pi\mathrm{Im}\,\mathrm{Tr}(G-G_0)$ at $E+i0$, and its integral is

$$\Delta N(E)=-\tfrac1\pi\,\mathrm{Im}\ln D(E+i0).$$

Below both spectra $z-H$ and $z-H_0$ are negative definite, so $D>0$ and the phase starts from zero. At zero temperature and chemical potential $\mu$, integration by parts has no boundary term, because $E-\mu$ vanishes at the top and $\Delta N$ at the bottom:

$$\Omega=\int^\mu(E-\mu)\,\Delta n\,dE=-\int^\mu\Delta N\,dE=\frac1\pi\,\mathrm{Im}\int_{E_b}^{\mu}\ln D(z)\,dz .$$

Here $E_b$ is any energy below the spectrum. The zeros and singularities of $D$ lie on the spectra of two Hermitian operators, which are real, so $\ln D$ is analytic for $\mathrm{Im}\,z>0$ and the path may be a semicircle from $E_b$ to $\mu$.

**Q.** That determinant acts on functions of $\mathbf r$. How does it become a matrix in angular momentum?

**A.** Since $W$ vanishes outside the spheres and $\det(1-XY)=\det(1-YX)$, the determinant can be restricted to the spheres. There $G_0$ splits into site-diagonal blocks $g_d$ and off-diagonal blocks $g_o$, and

$$1-G_0W=\big[1-g_oW(1-g_dW)^{-1}\big](1-g_dW),$$

as multiplying out shows. The last factor is site-diagonal and gives $\prod_iD_i$, the determinants of the isolated spheres. The combination $T_i=W_i(1-g_{ii}W_i)^{-1}$ is the single-site transition operator.

Set $k=\sqrt{2z}$ and $L=(l,m)$. About one centre $G_0=c\sum_Lj_l(kr_<)h_l(kr_>)Y_L(\hat{\mathbf r})Y^*_L(\hat{\mathbf r}')$. The equation $(z+\tfrac12\nabla^2)G_0=\delta$ requires $\tfrac12r^2$ times the jump of the radial derivative to equal 1. The Wronskian $j_lh_l'-j_l'h_l=i/x^2$ makes the jump $ick/(kr)^2$, so $ic/2k=1$ and $c=-2ik$. For points in two spheres put $\mathbf R=\mathbf R_i-\mathbf R_j$ and use this expansion with $|\mathbf r+\mathbf R|>r'$. What remains is to re-expand $h_{l'}Y_{L'}$ at $\mathbf r+\mathbf R$. For the regular function, $j_{l'}Y_{L'}(\mathbf x)=(4\pi i^{l'})^{-1}\int d\hat{\mathbf k}\,e^{i\mathbf k\cdot\mathbf x}Y_{L'}(\hat{\mathbf k})$. Insert $e^{i\mathbf k\cdot\mathbf r}=4\pi\sum_Li^lj_l(kr)Y_L(\hat{\mathbf r})Y_L^*(\hat{\mathbf k})$ and $e^{i\mathbf k\cdot\mathbf R}=\sum_{l''}i^{l''}(2l''+1)j_{l''}(kR)P_{l''}(\hat{\mathbf k}\cdot\hat{\mathbf R})$. For $r<R$ the outgoing version follows by $j_{l''}(kR)\to h_{l''}(kR)$: for $l'=0$ this is the one-centre expansion, and higher $l'$ follow by derivatives in $\mathbf R$, under which $j$ and $h$ obey the same recurrences. Thus $g_{ij}=\sum j_lY_L\,G^{ij}_{LL'}\,j_{l'}Y^*_{L'}$ with

$$G^{ij}_{LL'}=-2ik\,i^{\,l-l'}\sum_{l''}i^{\,l''}(2l''+1)\,h_{l''}(kR)\int d\hat{\mathbf k}\,Y_L^*Y_{L'}P_{l''}(\hat{\mathbf k}\cdot\hat{\mathbf R}),$$

times the unit matrix in spin, and $G^{ii}=0$. Moving the factors $j_lY_L$ cyclically through the determinant places them around $T_i$, which defines the matrix $t_i=\langle jY^*|T_i|jY\rangle$ in $(l,m,s)$. Equivalently, the regular solution $R_l$ is $j_l-2ikh_lt$ outside the sphere and $t=\int j_lWR_l\,r^2dr$. With $m=t^{-1}$ one has $1-Gt=(m-G)t$, which gives Lloyd's formula:

$$D=\prod_iD_i\,\det(1-Gt)=\prod_i\big(D_i\det t_i\big)\,\det(m-G).$$

The inverse $\tau=(m-G)^{-1}$ is the scattering-path matrix; multiplying $(m-G)\tau=1$ by $t$ gives $\tau=t+tG\tau$. The numerical check tests the factorisation and the sign of $\Omega$ against eigenvalue sums of a matrix model, $G$ against the free Green function, and $t$ against its defining integral.

**Q.** Turning the field changes the coupled radial equations. Why should a rotation of the old $t$ replace a new solution, and why not a rotation of spin, since the spin is what couples to $\mathbf n$?

**A.** Let $U=e^{-i\theta\,\mathbf u\cdot\mathbf J}$ with $\mathbf J=\mathbf L+\mathbf S$ about the centre of the sphere, and let $\mathcal R$ be the rotation by $\theta$ about the unit vector $\mathbf u$. From $[J_a,\sigma_b]=i\epsilon_{abc}\sigma_c$ follows $-i[\mathbf u\cdot\mathbf J,\mathbf v\cdot\boldsymbol\sigma]=(\mathbf u\times\mathbf v)\cdot\boldsymbol\sigma$. So $U\,\mathbf n\cdot\boldsymbol\sigma\,U^{-1}$ keeps the form $\mathbf v(\theta)\cdot\boldsymbol\sigma$ with $d\mathbf v/d\theta=\mathbf u\times\mathbf v$, whose solution is $\mathbf v=\mathcal R\mathbf n$. The radial functions commute with $U$. So does $\mathbf L\cdot\mathbf S=\tfrac12(J^2-L^2-S^2)$, and so does $g_{ii}$, whose one-centre expansion is diagonal in $L$, independent of $m$ and free of spin. Hence $W_i(\mathcal R\mathbf n)=UW_i(\mathbf n)U^{-1}$ and the same holds for $T_i$. Since $U$ acts on angles and spin and does not mix different $l$, it passes through the $j_l$:

$$t(\mathcal R\mathbf n)=U\,t(\mathbf n)\,U^{-1},\qquad m(\mathcal R\mathbf n)=U\,m(\mathbf n)\,U^{-1}.$$

A spin rotation turns $\mathbf n\cdot\boldsymbol\sigma$ in the same way, but it also turns the spin-orbit term, because $[S_a,\mathbf L\cdot\mathbf S]=i(\mathbf L\times\mathbf S)_a\neq0$. In the model used below, $t$ rotated with $\mathbf J$ agrees with $t$ solved afresh in a tilted field to $3\times10^{-15}$ relative to the norm of $t$, while the spin-rotated $t$ is off by $4.6\%$ at the energy and tilt used, $z=\mu+0.05i$ Ha and a field turned from $\hat{\mathbf z}$ to $(2,-1,2)/3$; the size of this error depends on both. The argument needs spherical $V$, $B$, $\xi$ and one field direction per sphere; a non-spherical potential is tied to the lattice and breaks it.

**Q.** You used a Pauli Hamiltonian. Does this survive in the Dirac equation?

**A.** The site operator is then $c\,\boldsymbol\alpha\cdot\mathbf p+\beta c^2+V-B\,\beta\boldsymbol\Sigma\cdot\mathbf n$ and $\mathbf J=\mathbf L+\boldsymbol\Sigma/2$. Under $\boldsymbol\Sigma/2$ the matrices $\boldsymbol\alpha$ and $\beta\boldsymbol\Sigma$ rotate as vectors, which is tested on the $4\times4$ matrices, and under $\mathbf L$ so does $\mathbf p$. Then $\boldsymbol\alpha\cdot\mathbf p$ commutes with $\mathbf J$ and $\beta\boldsymbol\Sigma\cdot\mathbf n$ turns into $\beta\boldsymbol\Sigma\cdot\mathcal R\mathbf n$, so the rotation law for $t$ holds, with $E_b$ placed above the negative-energy continuum. All numbers here come from the Pauli form.

**Q.** Then what is the derivative of $\Omega$?

**A.** A determinant is unchanged by $X\to UXU^{-1}$, so $D_i$ and $\det t_i$ do not depend on $\mathbf n_i$. The matrix $G$ depends on positions. All angular dependence sits in $\det(m-G)$ through the $m_i$. Differentiating $UmU^{-1}$ gives $\partial_\theta m_i=-i[\mathbf u\cdot\mathbf J,m_i]$. Since $\partial_\theta m$ is site-diagonal, $\partial_\theta\ln\det(m-G)=\sum_i\mathrm{Tr}\,\tau_{ii}\,\partial_\theta m_i$, and

$$\mathcal T\equiv\frac{\partial\Omega}{\partial\theta}=\frac1\pi\,\mathrm{Im}\int_{E_b}^{\mu}dz\sum_i\mathrm{Tr}\Big\{\tau_{ii}\,(-i)\,[\mathbf u\cdot\mathbf J,m_i]\Big\},$$

where the sum runs over the sites that are turned. The torque acting on the moments about $\mathbf u$ is $-\mathcal T$. The integrand is evaluated in one magnetic configuration and holds no logarithm whose branch must be followed. For an isolated sphere $\tau=t=m^{-1}$ and $\mathrm{Tr}\,m^{-1}[X,m]=\mathrm{Tr}X-\mathrm{Tr}X=0$, so $\tau_{ii}$ may be replaced by $\tau_{ii}-t_i$: the torque comes from scattering paths that leave the site and return. For $\mathbf u\parallel\mathbf n_i$ the rotation leaves $m_i$ fixed and the commutator vanishes. The site-resolved form is tested on a cluster of three equal spheres with non-collinear moments, whose structure has no half turn about $z$: turning one moment gives $26.8796$ meV/rad from the formula and from finite differences of $\Omega$ with freshly solved $t$.

**Q.** If all moments turn together, what do they push against?

**A.** Let $X$ act identically on each site and write $M=m-G$. Cyclicity gives $\mathrm{Tr}\,M^{-1}[X,M]=0$, that is

$$\sum_i\mathrm{Tr}\,\tau_{ii}[X,m_i]=\mathrm{Tr}\,\tau[X,G].$$

For $X=\mathbf u\cdot\mathbf S$ the right side vanishes, because the Pauli $G$ is the unit matrix in spin. In a global rotation the spin part of $\mathbf J$ therefore contributes nothing and $\mathbf J$ may be replaced by $\mathbf L$. For $X=\mathbf u\cdot\mathbf J$, rotate the positions at fixed $\mathbf n$. The free propagator depends on distance, so $G_0(\mathbf r+\mathcal R\mathbf R-\mathbf r')=G_0(\mathcal R^{-1}\mathbf r+\mathbf R-\mathcal R^{-1}\mathbf r')$, which means $G\to UGU^{-1}$ and $\partial G=-i[X,G]$. Then $\partial\ln\det M=-\mathrm{Tr}\,\tau\,\partial G=+i\,\mathrm{Tr}\,\tau[X,G]$, the negative of the integrand of $\mathcal T$. Moments and lattice feel opposite torques. If $\xi=0$, each $l$ block of $m_i$ is a spin matrix times the unit matrix in $m$, commutes with $\mathbf L$, and $\mathcal T=0$. All three statements are tested.

**Q.** A solid has a fixed electron number, and $\mu$ moves with $\theta$. Does that add a term?

**A.** Not to the derivative. With $F(\theta)=\Omega(\mu(\theta),\theta)+\mu(\theta)N$ and $\partial\Omega/\partial\mu=-N$,

$$\frac{dF}{d\theta}=\frac{\partial\Omega}{\partial\theta}+\Big(\frac{\partial\Omega}{\partial\mu}+N\Big)\frac{d\mu}{d\theta}=\frac{\partial\Omega}{\partial\theta}\Big|_{\mu(\theta)} .$$

The torque at the chemical potential belonging to the angle $\theta$ is the slope of the fixed-$N$ free energy there. At temperature $T$, $\Omega=-k_BT\int\Delta n\,\ln(1+e^{-(E-\mu)/k_BT})\,dE$. The derivative of $k_BT\ln(\dots)$ is $-f(E)$, the Fermi function, so integration by parts gives $\Omega=-\int f\,\Delta N\,dE$ and $\mathcal T=\frac1\pi\mathrm{Im}\int f\,\gamma(E+i0)\,dE$ with $\gamma=\mathrm{Tr}\,\tau\,\partial_\theta m$. If $\gamma$ falls faster than $1/|z|$, the path closes in the upper half-plane on the poles of $f$ at $\mu+i\omega_n$, $\omega_n=(2n+1)\pi k_BT$, each with residue $-k_BT$. The integral is $-2\pi ik_BT\sum\gamma$, and

$$\mathcal T=-2k_BT\,\mathrm{Re}\sum_{n\ge0}\gamma(\mu+i\omega_n).$$

**Q.** A slope at one angle is not an energy difference. Which angle gives $\Delta\Omega=\Omega(90^\circ)-\Omega(0)$, and why?

**A.** Let all moments point along $\mathbf n=(\sin\theta,0,\cos\theta)$, so $\mathbf u=\hat{\mathbf y}$. Complex conjugation sends $\mathbf L\to-\mathbf L$, and $\sigma_y\boldsymbol\sigma^*\sigma_y=-\boldsymbol\sigma$. Hence $\sigma_yH(\mathbf n)^*\sigma_y=H(-\mathbf n)$: the spin-orbit term is unchanged and the exchange term changes sign. The spectra agree, $\Omega$ has period $\pi$, and

$$\Omega=a_0+\sum_{k\ge1}\big(a_k\cos2k\theta+b_k\sin2k\theta\big).$$

If the structure is invariant under a half turn about $z$, as it is for a two-, four- or six-fold axis or a linear cluster along $z$ (a three-fold axis alone does not suffice), then $\Omega(-\theta)=\Omega(\theta)$ and $b_k=0$. In that case $\Delta\Omega=\sum_ka_k[(-1)^k-1]=-2a_1-2a_3-2a_5-\dots$ and $\mathcal T(\theta)=-\sum_k2k\,a_k\sin2k\theta$. At $45^\circ$ the factor $\sin(k\pi/2)$ is $1,0,-1,0,1,\dots$, so $\mathcal T(45^\circ)=-2a_1+6a_3-10a_5+14a_7-\dots$ and

$$\mathcal T(45^\circ)-\Delta\Omega=8a_3-8a_5+16a_7-\dots$$

At this angle $a_1$ enters both quantities with the same weight and every even $k$ drops out of both. With $\Omega=K_0+\sum_nK_n\sin^{2n}\theta$, the slope of $\sin^{2n}\theta$ at $45^\circ$ is $2n\,(1/\sqrt2)^{2n}=2n/2^n$, which is $1,1,\tfrac34,\tfrac12$ for $n=1$ to $4$, while $\Delta\Omega=\sum_nK_n$. Therefore

$$\mathcal T(45^\circ)-\Delta\Omega=\sum_nK_n\Big(\frac{2n}{2^n}-1\Big)=-\frac{K_3}4-\frac{K_4}2-\dots$$

The rule $\mathcal T(45^\circ)=\Delta\Omega$ is exact for $\Omega=K_0+K_1\sin^2\theta+K_2\sin^4\theta$, where both sides equal $K_1+K_2$, and is an approximation beyond that. It gives the difference between the two directions and does not separate $K_1$ from $K_2$. The same algebra holds for $F$.

**Q.** So the rule rests on $a_3$ being small. Is there a reason for that?

**A.** Apply the global spin rotation $U_S=e^{-i\theta S_y}$. In $U_S^{-1}HU_S$ the exchange term points along $z$, the kinetic term is unchanged, and $\mathbf L\cdot\mathbf S$ becomes $L_a\mathcal R_{ab}(\theta)S_b$, whose coefficients are $\cos\theta$, $\pm\sin\theta$, $1$ or $0$. Scale $\xi(r)$ by a strength $\xi_0$. The term of order $\xi_0^p$ in $\ln D$ contains $p$ such factors, so it holds harmonics $e^{iq\theta}$ with $|q|\le p$. The harmonic $q=2k$ first appears at $p=2k$, so $a_k,b_k=O(\xi_0^{2k})$. The error $8a_3$ is $O(\xi_0^6)$, and relative to $\Delta\Omega$ it is $O(\xi_0^4)$ provided the $\xi_0^2$ term of $a_1$ is not zero. In the original frame $\theta$ enters through $B\,\mathbf n\cdot\boldsymbol\sigma$, so the same counting shows that harmonic $q$ needs at least $|q|$ powers of $B$.

This presumes a convergent series in $\xi_0$. At complex $z$ the norm of the resolvent is at most $1/\mathrm{Im}\,z$, so convergence is guaranteed while the norm of $\xi\,\mathbf L\cdot\mathbf S$ stays below $\mathrm{Im}\,z$. That bound is lost at $z=\mu$. For discrete levels at $T=0$, a level crossing $\mu$ as $\theta$ varies puts a kink in $\Omega(\theta)$ and the counting says nothing. The check extracts the coefficients $c_{pq}$ of $\xi_0^pe^{iq\theta}$ in $\gamma$ by a contour integral in complex $\xi_0$, for the three-sphere cluster at $\mathrm{Im}\,z=1$ eV, with the potentials of the next answer except for a stronger exchange amplitude $B_0=8$ eV, on the circle $|\xi_0|=3$ eV; each coefficient is quoted multiplied by $|\xi_0|^p$. On this circle the norm of $\xi\,\mathbf L\cdot\mathbf S$ can reach $1.5\times3=4.5$ eV, above $\mathrm{Im}\,z$, so the bound does not guarantee convergence. The check instead requires the coefficients of $\xi_0^{-1}$ and $\xi_0^{-2}$, which a pole inside the circle would produce, to vanish, and the largest is $3\times10^{-16}$. It finds $|c_{22}|,|c_{44}|,|c_{66}|=3.3\times10^{-3},\,6.5\times10^{-5},\,3.6\times10^{-7}$. For $p\le7$ the largest coefficient with $|q|>p$, odd $q$ or $q=0$ is $3\times10^{-15}$.

**Q.** Show me numbers.

**A.** Take a model dimer along $z$ in a free-electron reservoir at $T=0$: separation $2.5$ Å, $a=1.2$ Å, $x=r/a$, $V=-40$ eV, $B=B_0(1-x^2)$ with $B_0=3$ eV, $\xi=\xi_0(1-x)$ with $\xi_0=2$ eV, $\mu=8$ eV. The potential acts on $l\le2$ by definition of the model. The eigenvalues of $\mathbf L\cdot\mathbf S$ are $l/2$ and $-(l+1)/2$, so $W\ge-40-3-1.5\times2=-46$ eV and $E_b=-55$ eV lies below the spectrum. The $d$ eigenphases at $\mu$ run from $1.21$ to $1.93$ rad, around $\pi/2$, so $\mu$ lies in the $d$ resonance. The digits below serve to expose a small difference; they are not a claim about any material.

Solving the radial equations afresh at each angle and Fourier-analysing Lloyd's $\Omega(\theta)$ gives $a_1=0.725445$, $a_2=-2.281\times10^{-5}$, $a_3=-3.019\times10^{-7}$ meV. Then

$$\Delta\Omega\approx-2a_1-2a_3=-1.450890+0.0000006=-1.450889\ \text{meV},$$

$$-2a_1+6a_3=-1.450890-0.0000018=-1.450892\ \text{meV}.$$

The torque formula, using $t$ for $\mathbf n=\hat{\mathbf z}$ rotated to $45^\circ$, gives $\mathcal T(45^\circ)=-1.450892$ meV/rad ($-5.33193\times10^{-5}$ Ha/rad), against the direct $\Delta\Omega=-1.450889$ meV ($-5.33192\times10^{-5}$ Ha). The difference is $-2.42\times10^{-6}$ meV, equal to $8a_3$, or $1.7\times10^{-6}$ relative to $\Delta\Omega$. In the other expansion, built from $a_1$ to $a_4$, $K_3=9.911\times10^{-6}$ and $K_4=-1.25\times10^{-7}$ meV give $-K_3/4-K_4/2=-2.478\times10^{-6}+0.062\times10^{-6}\approx-2.42\times10^{-6}$ meV. The term $K_2=-1.97\times10^{-4}$ meV is about eighty times this error and is carried correctly. Since $\Delta\Omega<0$, the direction perpendicular to the bond is favoured, and the torque $-\mathcal T>0$ drives $\theta$ towards $90^\circ$. Rotating the dimer at fixed $\mathbf n$ gives $+1.450892$ meV/rad, the $\mathbf L$ part is $-1.450892$ meV/rad, and the $\mathbf S$ part is below $10^{-12}$ meV/rad.

For $\xi_0=0.5,1,2,4$ eV, $\Delta\Omega=-0.0947,-0.3756,-1.4509,-5.0444$ meV. Each doubling multiplies it by $3.96$, $3.86$, $3.48$, approaching $2^2$ at small $\xi_0$. The errors $-8.53\times10^{-10}$, $-4.93\times10^{-8}$, $-2.42\times10^{-6}$, $-7.06\times10^{-5}$ meV grow by $58$, $49$, $29$, moving towards $2^6=64$ at small $\xi_0$ without reaching it in this range.

**Q.** Can the leading error be removed, still without subtracting energies?

**A.** Add the torques at $15^\circ$ and $75^\circ$. The sum $\sin(30^\circ k)+\sin(150^\circ k)$ is $1,0,2,0,1,0,-1$ for $k=1$ to $7$, so $\mathcal T(15^\circ)+\mathcal T(75^\circ)=-2a_1-12a_3-10a_5+14a_7-\dots$ A combination $\alpha\,\mathcal T(45^\circ)+\beta\,[\mathcal T(15^\circ)+\mathcal T(75^\circ)]$ matches $\Delta\Omega$ in $a_1$ if $\alpha+\beta=1$ and in $a_3$ if $6\alpha-12\beta=-2$. Substituting $\alpha=1-\beta$ gives $18\beta=8$, so $\beta=4/9$ and $\alpha=5/9$. If all $b_k$ vanish, as under the half turn about $z$, the remaining error is $(-10+2)a_5+(14+2)a_7+\dots=-8a_5+16a_7+\dots$, of order $\xi_0^{10}$. Otherwise a term $-\tfrac49b_2$, in general of order $\xi_0^4$, remains. For the dimer $\mathcal T(15^\circ)=-0.725364$ and $\mathcal T(75^\circ)=-0.725522$ meV/rad, so the rule gives $-0.806051-0.644838=-1.450889$ meV. At $\xi_0=4$ eV its error is $8.7\times10^{-9}$ meV. The difference of the two torques isolates $a_2$ to leading order: $-8a_2\sin60^\circ=1.58\times10^{-4}$ meV, as the two values show.

**Q.** Where does the rule do worse?

**A.** If the structure has neither the half turn about $z$ nor another symmetry that makes the $b_k$ vanish, the slope gains $\sum_k2k\,b_k\cos2k\theta$, while $\Delta\Omega$ gains nothing because $\sin k\pi=0$. At $45^\circ$, $\cos(k\pi/2)$ removes $b_1$ and leaves $-4b_2+8b_4-\dots$, so the error starts at $O(\xi_0^4)$. For the three-sphere cluster with parallel moments and the dimer's potentials, $\Delta\Omega=-0.154178$ meV and $\mathcal T(45^\circ)=-0.153710$ meV/rad. The difference $4.677\times10^{-4}$ meV equals $-4b_2+8a_3$ to four digits and is $0.3\%$ of $|\Delta\Omega|$. Here $b_1=0.288$ meV gives $\Omega$ a slope of about $+0.58$ meV/rad at $0$ and $-0.58$ meV/rad at $90^\circ$, so $x$ and $z$ are not the extremal directions and $\Delta\Omega$ is not the easy-to-hard difference.

A second example is a model with a discrete spectrum. For an open chain of three $d$-orbital sites along $z$, $\det(z-H)=\det(m-w)$ with $m_i=z-h_i$, $h_i=-B\,\mathbf n\cdot\boldsymbol\sigma+\xi\,\mathbf L\cdot\mathbf S$ and fixed spin-independent hopping $w$, so the derivation applies with $w$ in place of $G$. The $1/z$ term of $\gamma$ is $-\partial_\theta\mathrm{Tr}H=0$, which permits the frequency sum. With $dd\sigma,dd\pi,dd\delta=-1.0,0.6,-0.15$ eV, $B=1$ eV, $\xi=0.1$ eV, $k_BT=0.1$ eV and $N=21$, the frequency sum at $\mu(45^\circ)=0.90499$ eV gives $0.93185$ meV/rad, equal to $dF/d\theta$ from diagonalisation at fixed $N$. The torque formula holds, but $F(90^\circ)-F(0)=0.94331$ meV, so the $45^\circ$ rule is low by $0.01146$ meV, or $1.2\%$ of that difference. By the error formula this is the weight of the odd harmonics from $a_3$ upward. The grand-potential difference at fixed $\mu(45^\circ)$ is $0.93525$ meV. The same torque is the slope of that function too, and misses its difference by $0.4\%$. The two functions share their slope at $45^\circ$ and differ in their Fourier coefficients, subject to $-2\,\delta a_1+6\,\delta a_3-\dots=0$, and one torque cannot tell them apart.

## Computed values

The Python program itself is not reproduced here. It printed:

```
random model: Omega Lloyd -4.48651657, eigenvalue sum -4.48651657 (model units)
structure constants vs free Green function, rel. error 3.3e-11
t series vs ODE integral, rel. error 2.4e-12
rotated t vs direct t: with J 3.4e-15, spin only 4.593e-02 (rel.)
inputs: a=1.2 A, d=2.5 A, V0=40.0 eV, B0=3.0 eV, mu=8.0 eV
inputs: xi0=2.0 eV (main case), contour start -55.0 eV, 40 nodes
d eigenphases at mu: 1.208 to 1.932 rad
dimer scan: xi0/eV, dOmega/meV, T45/(meV/rad), T45-dOmega/meV, 8a3/meV, 3-pt err/meV
 0.5   -0.094737   -0.094737  -8.53e-10  -8.51e-10   1.31e-12
 1.0   -0.375551   -0.375551  -4.93e-08  -4.93e-08  -1.54e-12
 2.0   -1.450889   -1.450892  -2.42e-06  -2.42e-06   1.50e-11
 4.0   -5.044375   -5.044446  -7.06e-05  -7.06e-05   8.74e-09
main case:
 a1 = 7.25445e-01 meV   K1 = -1.45070e+00 meV
 a2 = -2.28134e-05 meV   K2 = -1.97155e-04 meV
 a3 = -3.01918e-07 meV   K3 = 9.91088e-06 meV
 a4 = -9.74631e-10 meV   K4 = -1.24753e-07 meV
 K1+K2 = -1.450899 meV, -K3/4-K4/2 = -2.415e-06 meV
 T15 = -0.725364 meV/rad, T75 = -0.725522 meV/rad
 Omega(90)-Omega(0) = -1.450889 meV = -5.331920e-05 Ha
 T45 = -1.450892 meV/rad = -5.331929e-05 Ha/rad, rel. error 1.66e-06
 finite difference of direct Omega -1.450892 meV/rad
 derivative under lattice rotation 1.450892 meV/rad
 L part -1.450892, S part -8.1e-14, xi=0 torque 2.4e-13 meV/rad
 second contour (-65 eV, 56 nodes) -1.450892 meV/rad
trimer one-site torque 26.879612, finite diff. 26.879612 meV/rad
trimer Omega(-n)-Omega(n) 6.1e-13 meV
trimer collinear: dOmega -0.154178 meV, T45 -0.153710 meV/rad
 difference 4.677e-04, -4b2+8a3 4.677e-04, b1 2.8798e-01 meV
order test: Im z 1.0 eV, B0 8.0 eV, |xi0| 3.0 eV, 64 points
 |c22| 3.29e-03, |c44| 6.48e-05, |c66| 3.57e-07 (dimensionless)
 largest forbidden 3.0e-15, largest negative power 3.1e-16
chain: dd sigma,pi,delta (-1.0, 0.6, -0.15) eV, B 1.0, xi 0.1, kT 0.1 eV, N 21
 mu(0) 0.90615, mu(45) 0.90499, mu(90) 0.90341 eV
 T45 Matsubara 0.93185, dF/dtheta 0.93185 meV/rad
 F(90)-F(0) 0.94331 meV, at fixed mu(45) 0.93525 meV
all tests passed
```
